# Why a perpendicular current-induced field needs a transverse thickness gradient

**Question.** A magnetic film with perpendicular easy axis lies on a heavy metal carrying a current. If the thickness of a layer varies across the current, the current may act on the magnet like a perpendicular field, which favours up over down or the reverse. If the thickness varies along the current and nothing else is changed, it may not. Both gradients make the film lopsided. Why does only one of them count?

## What has to be compared

Let \(z\) be the film normal, \(x\) the direction of the conventional current density \(\mathbf j\), and \(\mathbf g\) the in-plane gradient of the layer thickness. The unit vector \(\mathbf m\) is the direction of the magnetization. The current-induced effective field \(\mathbf B(\mathbf m;\mathbf j,\mathbf g)\) is averaged over the whole magnet. It may depend on \(\mathbf m\), so I define its magnetization-independent part as the average over all directions of \(\mathbf m\):

\[
\mathbf B^0(\mathbf j,\mathbf g)=\frac{1}{4\pi}\int \mathbf B(\mathbf m;\mathbf j,\mathbf g)\,d\Omega_m .
\]

The question concerns \(B_z^0\), which acts like an applied perpendicular field. The distinction matters because a flat film can already have a \(B_z\) proportional to \(m_x\), the damping-like field of ordinary spin-orbit torque. That field changes sign with \(m_x\) and contributes nothing to \(B_z^0\).

## The mirror that contains the current

Take the mirror \(y\to-y\), whose plane contains both the current and the normal. Current density and thickness gradient are polar vectors, so only their \(y\) components change sign. Magnetic field and magnetization are axial vectors. A current loop shows how they behave: a loop lying in the mirror plane is unchanged, and so is its moment along \(y\), while a loop in the film plane has its circulation reversed, and with it its moment along \(z\). Thus

\[
(j_x,j_y)\to(j_x,-j_y),\qquad
(B_x,B_y,B_z)\to(-B_x,B_y,-B_z),
\]

and \(\mathbf m\) transforms like \(\mathbf B\).

The laws of motion respect this mirror, so the mirror image of a possible device state is a possible state of the mirrored device. For a current along \(x\),

\[
B_z(m_x,m_y,m_z;\,j_x,g_x,g_y)=-B_z(-m_x,m_y,-m_z;\,j_x,g_x,-g_y).
\]

**Gradient along the current.** With \(g_y=0\), both sides describe the same device carrying the same current. Average over all \(\mathbf m\). Changing the signs of \(m_x\) and \(m_z\) merely relabels directions on the sphere, so

\[
B_z^0(j_x,g_x)=-B_z^0(j_x,g_x)\quad\Rightarrow\quad B_z^0=0 .
\]

No expansion in current or gradient was made, so the result holds at every order in both. It assumes that crystal, edges, contacts and circuit share the mirror, and that the driven state does not break it spontaneously. The flat film is the case \(g_x=0\).

The same mirror settles the choice between up and down. Every trajectory starting from up has a mirror trajectory starting from down, in the same device at the same current. Neither state is preferred, whatever \(\mathbf m\)-dependent torques act. An applied field along \(x\) changes sign in the mirror and removes this equivalence, whereas one along \(y\) does not.

**Gradient across the current.** With \(g_y\neq0\), the mirror turns the device into a different one, with the opposite slope. It then gives a relation between two devices,

\[
B_z^0(j_x,-g_y)=-B_z^0(j_x,g_y),
\]

which does not force either field to vanish. One mirror of the device survives, \(x\to-x\). It reverses \(j_x\), preserves \(B_x\), and reverses \(B_y\) and \(B_z\). Hence

\[
B_z^0(-j_x)=-B_z^0(j_x),\qquad B_x^0(-j_x)=B_x^0(j_x).
\]

A \(B_z^0\) linear in the current satisfies the first condition and is permitted. A linear \(B_x^0\) violates the second and is forbidden.

## How electrons can use the permission

An electron with wave vector \(\mathbf k\) in an electric field \(\mathbf E\) has a spin-orbit energy of the form \(\lambda\,\boldsymbol\sigma\cdot(\mathbf E\times\mathbf k)\), where \(\boldsymbol\sigma\) are the Pauli matrices and \(\lambda\) is a coupling constant. For in-plane motion, the cross product gives

\[
\lambda\left[E_z(\sigma_yk_x-\sigma_xk_y)+(E_xk_y-E_yk_x)\sigma_z\right].
\]

The vertical field \(E_z\) comes from the unlike upper and lower surfaces. A thickness gradient adds a lateral field along \(\mathbf g\). A current along \(x\) gives the electrons a mean \(k_x\), while their mean \(k_y\) is zero if the mirror \(y\to-y\) holds. A lateral field \(E_y\) then leaves a mean energy proportional to \(\sigma_z\), and a field \(E_x\) leaves none.

This mean energy need not polarize the electrons. If \(\sigma_z\) were conserved and no net spin entered or left through the contacts, the total numbers of up and down spins could not change. The terms with \(E_z\) do not commute with \(\sigma_z\) and allow spins to turn. Even without such turning, spins can be redistributed between layers, so the layer next to the magnet can be polarized while the total is not. The lateral field is also only one channel: in the lattice conductor below, more than half of the mean \(B_z\) remains when the lateral surface fields are switched off. The strength of each channel depends on the material.

## The formula for any direction

Suppose that some rotation about \(z\), such as a half turn, is a symmetry of the flat film. It forbids a \(B_z^0\) linear in the current alone, because no in-plane vector is left unchanged by the rotation. To first order in each of gradient and current, one can then write

\[
B_z^0=\sum_{a,b=x,y}T_{ab}\,g_aj_b .
\]

Let \(R\) be the \(2\times2\) matrix of an in-plane rotation or mirror belonging to the flat film. The \(z\) component of an axial vector is multiplied by \(\det R\), so \(B_z^0(R\mathbf g,R\mathbf j)=\det R\;B_z^0(\mathbf g,\mathbf j)\), which means

\[
R^{\mathsf T}TR=(\det R)\,T .
\]

For the mirror \(R=\mathrm{diag}(1,-1)\), the left side is \(T\) with its off-diagonal elements reversed, and the right side is \(-T\). Therefore \(T_{xx}=T_{yy}=0\). The element \(T_{yx}\), which couples a transverse gradient to \(j_x\), survives.

If the film also has threefold or fourfold symmetry, \(T\) must commute with a rotation \(R=\cos\theta+\epsilon\sin\theta\), where

\[
\epsilon=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad \sin\theta\neq0 .
\]

Then \(T\epsilon=\epsilon T\). Comparing elements gives \(T_{xx}=T_{yy}\) and \(T_{xy}=-T_{yx}\). The diagonal part is a multiple of the unit matrix. Since \(R^{\mathsf T}R=1\) while \(\det R=-1\) for a mirror, any mirror, at whatever angle, removes it. With \(c=T_{xy}\),

\[
B_z^0=c\,(g_xj_y-g_yj_x)=c\,(\mathbf g\times\mathbf j)_z .
\]

Only the gradient component across the current enters at this order.

A twofold crystal is less forgiving. Let its mirror axes be turned by \(\varphi\) from the current, and let \(p\) and \(q\) be the two off-diagonal elements of \(T\) in the crystal axes. Parallel \(\mathbf g\) and \(\mathbf j\) have crystal components proportional to \((\cos\varphi,-\sin\varphi)\), so

\[
T_{xx}=-(p+q)\sin\varphi\cos\varphi ,
\]

which is generally nonzero. For an arbitrary trial tensor and \(\varphi=20^\circ\), averaging over the group leaves \(T_{xx}=-0.206\), but zero for threefold and fourfold films with mirrors turned by the same angle. The parallel gradient is then no longer acting alone, because the crystal has already broken the mirror containing the current.

## A conductor with real steps

A small lattice conductor tests the argument without assuming the form of \(B_z^0\). It is 8 sites long, 6 wide and 2 to 4 layers thick, with spacing 0.3 nm. The round parameters are hopping 1.0 eV, spin-orbit coupling 0.3 eV and exchange coupling \(\Delta=0.5\) eV. Surface electric fields follow from missing neighbours. Two leads feed the current, and the spin density is averaged over the bottom layer, which represents the magnet.

If \(\mathbf s\) is the mean of \(\boldsymbol\sigma\) per site and \(\mu=1.5\) Bohr magnetons is the local moment, equating the energies \(-\Delta\,\mathbf s\cdot\mathbf m\) and \(-\mu\,\mathbf B\cdot\mathbf m\) gives \(\mathbf B=\Delta\,\mathbf s/\mu\). At \(10^{11}\) A/m², with no magnetization in the conductor:

| Thickness | \(B_x\) (mT) | \(B_y\) (mT) | \(B_z\) (mT) |
|---|---|---|---|
| flat | 0 | −7.62 | 0 |
| gradient along \(x\) | 0 | −8.43 | 0 |
| gradient along \(+y\) | 0 | −8.23 | −0.14 |
| gradient along \(-y\) | 0 | −8.23 | +0.14 |
| diagonal | −0.65 | −8.97 | −0.27 |

The zeros are those required by the mirrors, and \(B_z\) reverses with the transverse slope. The thermal average uses nine energies; finer energy grids change the size of the nonzero \(B_z\) values in the table by up to about 15% and \(B_y\) by up to about 1%, but leave the zeros and signs as they are. Without spin-orbit coupling, the field of the transverse wedge vanishes to rounding error. The diagonal wedge has neither vertical mirror, so \(B_x\) is permitted too. Its lowest allowed form linear in the current is \(g_xg_yj_x\), which has the required sign under both mirrors.

Zero means a zero average. Local \(|B_z|\) reaches 6.0 mT in the flat conductor and 9.9 mT with the parallel gradient, but mirror-related sites cancel.

When the bottom layer is magnetized along \(+x\) and then \(-x\), the parallel wedge has a \(B_z\) of size 0.74 mT that changes sign with \(\mathbf m\), and no part that stays. The transverse wedge has a part that stays, −0.19 mT. For \(\mathbf m\) along \(\pm z\), the part that stays is again zero for the parallel wedge and −0.37 mT for the transverse one (about 6 to 8% smaller in size on finer energy grids). These pairs sample only two axes of the sphere average that defines \(B_z^0\): for the transverse wedge the part that stays along \(\pm y\) is about −0.10 mT, and the average over all directions is about −0.2 mT. The parallel wedge also has a large odd part for \(\mathbf m\) along \(\pm z\), 31 mT, but it lies along \(\mathbf m\) and exerts no torque. The sizes of the parallel wedge's odd parts should not be taken literally. They were computed with the bias divided equally between two unlike ends, which leaves a net charge in the conductor. If the bias is divided so that the conductor stays neutral overall, the 0.74 mT nearly vanishes and the 31 mT falls to about 6 mT. A finer energy grid alone lowers the 0.74 mT to between 0.5 and 0.6 mT. The part that stays is zero in every case.

These numbers illustrate the symmetry and do not predict a device. The conductor is ballistic, its slope is about 0.4, and the response of the electrostatic potential is left out.

## A permitted field in closed form

The magnetic field of the current itself obeys the same rule and needs no unknown coefficient. Let a long strip of width \(w\) have thickness \(t_0+gy\), with \(g=g_y\) and \(|y|<w/2\), and carry a uniform current density \(J\) along \(x\). For a strip much thinner than it is wide, the current per width is \(K(y)=J(t_0+gy)\). A filament at \(y'\) produces a field along \(+z\) at \(y>y'\), so

\[
B_z(y)=\frac{\mu_0}{2\pi}\,\mathrm P\!\!\int_{-w/2}^{w/2}\frac{K(y')}{y-y'}\,dy' ,
\]

where P denotes the principal value. Average over a magnet covering the strip. Exchanging the names \(y\) and \(y'\) in the double integral reverses the denominator, so half the sum of the two forms is

\[
\overline{B_z}=\frac{\mu_0}{2\pi w}\,\frac12\iint\frac{K(y')-K(y)}{y-y'}\,dy\,dy' .
\]

The constant \(t_0\) cancels, and \(K(y')-K(y)=-Jg(y-y')\). The integrand is \(-Jg\) over an area \(w^2\), hence

\[
\overline{B_z}=-\frac{\mu_0Jgw}{4\pi}.
\]

This is the general formula with \(c=\mu_0w/4\pi\). More current flows on the thick side, so most of the magnet lies on the side of it where its field points down. With a gradient along the current, \(K\) is even in \(y\), \(B_z\) is odd, and the average vanishes.

## From permission to size

Consider a Hall bar in the regime of Ta/CoFeB/oxide films, with rough typical values: \(w=20\) µm, 5 nm of Ta, \(J=10^{11}\) A/m², and a gentle deposition wedge of 0.1 nm/mm, or \(g=10^{-7}\). With \(\mu_0/4\pi=10^{-7}\) T m/A,

\[
\overline{B_z}=-10^{-7}\times10^{11}\times10^{-7}\times(2\times10^{-5})\ \text{T}=-20\ \text{nT}.
\]

Integration over the finite thickness also gives −20 nT. Locally the field is far larger: 1 µm from an edge of the flat bar it is 0.29 mT, with the opposite sign at the other edge.

For comparison, let a region of volume \(V\), 30 nm square and 1 nm thick, reverse as a unit, with magnetization \(M_s=10^6\) A/m. A field \(B\) separates up from down by \(2M_sVB\). This equals \(k_BT\) at 300 K when

\[
B=\frac{k_BT}{2M_sV}=2.3\ \text{mT},
\]

about \(10^5\) times the mean Oersted field.

Four neglected effects can be estimated, and none closes this gap. Diffuse surface scattering with mean free path \(\ell\) lowers the conductivity of a film of thickness \(t\) by roughly the factor \(1-3\ell/8t\), so the current per width follows \(t-3\ell/8\) instead of \(t\). At a fixed mean current density this multiplies the Oersted mean by \(1/(1-3\ell/8t)\), which is 1.18 for \(\ell=2\) nm. The surface tilt \(10^{-7}\) gives the injected spins, which lie along \(y\) in a flat film, a small \(z\) component. A field-like spin-orbit field lies along these spins whatever \(\mathbf m\) is. If it is as large as the damping-like field, 3.3 mT for a spin Hall angle of 0.1, the tilt adds 0.33 nT to \(B_z^0\) in size; if the easy axis tilts with the surface, the component along that axis is zero. Steady heating is about 20 K, 7 K across a 100 nm oxide under the bar and 13 K in the silicon substrate; it raises \(k_BT\), and with it the field needed at fixed \(M_s\), by about 7%. The assumption most easily broken is the symmetry of the circuit: a return wire 1 mm to one side, carrying the bar's 10 mA, produces 2 µT. That is a hundred times the wedge's own Oersted field, yet still a thousand times too small. It also shows that the mirror must hold for the wiring as well as the film.

Wedge stacks of this family have been switched without an applied in-plane field. In some of them the wedge is in the oxide or its parent metal rather than in the Ta, which leaves the symmetry argument unchanged but not the Oersted estimate. Across this bar the thickness changes by only 0.002 nm, far less than an atom. A useful field therefore needs a response much stronger than the geometric ones estimated here. A steep dependence of oxidation or interface structure on thickness is a plausible source, but that is a conjecture here. The mirror fixes which direction of gradient can work and how the sign reverses; the size has to come from the material. The full numerical output follows.

## Computed values

```
Allowed part of a trial tensor T (dimensionless): T_xx, T_xy, T_yx
  one mirror, along j: 0.000, 0.900, -0.400
  twofold, along j: 0.000, 0.900, -0.400
  twofold, skewed 20 deg: -0.206, 0.895, -0.405
  threefold, skewed 20 deg: 0.000, 0.650, -0.650
  fourfold, skewed 20 deg: 0.000, 0.650, -0.650
Lattice: 8 x 6 sites, 2 to 4 layers, spacing 0.3 nm
Hopping 1.0, spin-orbit 0.3, exchange 0.5, Fermi -1.3 eV
Surface field: bottom 1.0, other faces 0.5 (relative)
Moment 1.5 Bohr magnetons per site, temperature 300 K
Mean exchange field at J = 1e+11 A/m^2, no magnetization: Bx, By, Bz in mT
  flat: 0.0000, -7.6191, 0.0000 (transmission 23.79, bias 0.176 mV)
  parallel: 0.0000, -8.4270, 0.0000 (transmission 14.31, bias 0.292 mV)
  transverse: 0.0000, -8.2323, -0.1414 (transmission 23.83, bias 0.175 mV)
  reversed: 0.0000, -8.2323, 0.1414 (transmission 23.83, bias 0.175 mV)
  diagonal: -0.6453, -8.9657, -0.2728 (transmission 18.54, bias 0.226 mV)
Largest local |Bz|, flat: 6.0367 mT
Largest local |Bz|, parallel: 9.9391 mT
Transverse, spin-orbit off: largest |B| 1.4e-14 mT
Magnetic bottom layer, mean Bz in mT: part even in m, part odd in m
  parallel, m along x: 0.0000, 0.7363
  parallel, m along z: 0.0000, 30.9148
  transverse, m along x: -0.1913, 0.3958
  transverse, m along z: -0.3655, 0.0000
Hall bar: width 20 um, metal 5 nm, slope 0.1 nm/mm
Thickness difference across the bar: 0.0020 nm
Mean Oersted Bz, formula: -20.00 nT
Mean Oersted Bz, quadrature: -19.98 nT
Local Oersted Bz 1 um from the edge, flat bar: 0.294 mT
Magnet: Ms 1e+06 A/m, 1 nm thick, activation region 30 nm square
Field for an up-down energy difference kT: 2.30 mT
That field over mean Oersted field: 1.2e+05
Surface scattering (mean free path 2 nm): Oersted mean times 1.18
Damping-like field (spin Hall angle size 0.1): 3.29 mT
Its projection by the surface tilt: 0.33 nT
Bar current: 10.0 mA
Bz of a return wire 1 mm to one side: 2.00 uT
Heating inputs: 200 uOhm cm, 100 nm oxide 1.4 W/mK, Si 150 W/mK, bar 100 um long
Steady heating: oxide 7.1 K, silicon about 13 K
```
